# The Conjugate-Gradient Error Bound and the Projected Sternheimer Equation

## 1. Scaling fixes the variable

Let $A$ be a real symmetric positive definite matrix with smallest eigenvalue $a>0$ and largest eigenvalue $b>a$. We solve $Ax=f$ iteratively, with iterates $x_k$ and solution $x_*$. The error is $e_k=x_k-x_*$, measured in the norm $\|v\|_A^2=\langle v|A|v\rangle$.

Multiply $A$ and $f$ by the same number $c>0$. The solution is unchanged, and $\|e_k\|_A/\|e_0\|_A$ keeps its value for given iterates, because both norms acquire $\sqrt c$. The conjugate-gradient iterates of Section 2 are themselves unchanged: $r_k$ and $p_k$ acquire $c$, $\alpha_k$ acquires $1/c$, and $\beta_k$ stays the same. For this method, a best bound on the ratio that knows only $a$, $b$ and $k$ can therefore depend only on $k$ and the condition number $\kappa=b/a$.

The linear map
$$t(\lambda)=\frac{b+a-2\lambda}{b-a}$$
takes $[a,b]$ to $[-1,1]$ and the point $\lambda=0$ to
$$\sigma=\frac{b+a}{b-a}=\frac{\kappa+1}{\kappa-1}>1 .$$
The bound will follow from how fast a polynomial bounded on $[-1,1]$ can grow out to $\sigma$.

## 2. Conjugate gradients minimise the error

Start from $r_0=f-Ax_0$ and $p_0=r_0$. While $r_k\neq0$, set
$$x_{k+1}=x_k+\alpha_kp_k,\quad r_{k+1}=r_k-\alpha_kAp_k,\quad \alpha_k=\frac{\langle r_k|r_k\rangle}{\langle p_k|A|p_k\rangle},$$
$$p_{k+1}=r_{k+1}+\beta_kp_k,\qquad \beta_k=\frac{\langle r_{k+1}|r_{k+1}\rangle}{\langle r_k|r_k\rangle}.$$
These recurrences preserve $r_k=f-Ax_k=-Ae_k$.

**Claim.** For $i\ne j$, $\langle r_i|r_j\rangle=0$ and $\langle p_i|A|p_j\rangle=0$.

Suppose this holds for indices up to $m$. Since $r_i=p_i-\beta_{i-1}p_{i-1}$ (and $r_0=p_0$), $\langle r_i|A|p_m\rangle$ vanishes for $i<m$ and equals $\langle p_m|A|p_m\rangle$ for $i=m$. Then
$$\langle r_i|r_{m+1}\rangle=\langle r_i|r_m\rangle-\alpha_m\langle r_i|A|p_m\rangle=0 .$$
For $i<m$ both terms vanish; for $i=m$ they cancel by the definition of $\alpha_m$.

For the directions, use $Ap_i=(r_i-r_{i+1})/\alpha_i$:
$$\langle p_i|A|p_{m+1}\rangle=\frac{\langle r_i-r_{i+1}|r_{m+1}\rangle}{\alpha_i}+\beta_m\langle p_i|A|p_m\rangle .$$
For $i<m$ every term is zero. For $i=m$ the right side is
$$-\frac{\langle r_{m+1}|r_{m+1}\rangle}{\alpha_m}+\frac{\langle r_{m+1}|r_{m+1}\rangle}{\langle r_m|r_m\rangle}\,\frac{\langle r_m|r_m\rangle}{\alpha_m}=0 .$$
This completes the induction. The divisions are legitimate: $p_{k-1}$ is a combination of $r_0,\dots,r_{k-1}$, so $r_k\perp p_{k-1}$ and $\|p_k\|\ge\|r_k\|>0$.

The vectors $r_0,\dots,r_{k-1}$ lie in the Krylov space $K_k=\mathrm{span}\{r_0,Ar_0,\dots,A^{k-1}r_0\}$. They are $k$ nonzero orthogonal vectors in a space of dimension at most $k$, so they span it. Hence $x_k-x_0\in K_k$ and $r_k\perp K_k$. Any other candidate in $x_0+K_k$ is $x_k+d$ with $d\in K_k$, and
$$\|x_k+d-x_*\|_A^2=\|e_k\|_A^2+2\langle d|Ae_k\rangle+\|d\|_A^2=\|e_k\|_A^2+\|d\|_A^2,$$
because $Ae_k=-r_k$ is orthogonal to $d$. Thus $x_k$ has the smallest $A$-norm error in $x_0+K_k$.

## 3. The error as a polynomial problem

A candidate in $x_0+K_k$ has error $e_0+q(A)r_0$, with $\deg q\le k-1$. Since $r_0=-Ae_0$, this is $p(A)e_0$ with
$$p(\lambda)=1-\lambda q(\lambda),\qquad \deg p\le k,\quad p(0)=1,$$
and every such $p$ is allowed. Expand $e_0=\sum_jc_ju_j$ in orthonormal eigenvectors, $Au_j=\lambda_ju_j$:
$$\frac{\|e_k\|_A^2}{\|e_0\|_A^2}=\min_p\frac{\sum_j\lambda_jc_j^2\,p(\lambda_j)^2}{\sum_j\lambda_jc_j^2}\le\Big(\min_p\max_{a\le\lambda\le b}|p(\lambda)|\Big)^2 .$$
The inequality replaces each $p(\lambda_j)^2$ by its largest possible value on the interval.

## 4. The Chebyshev choice

The Chebyshev polynomials obey $T_0=1$, $T_1=t$ and $T_{k+1}=2tT_k-T_{k-1}$. For $t=(z+z^{-1})/2$,
$$T_k(t)=\frac{z^k+z^{-k}}2 .$$
This is correct for $k=0,1$, and it satisfies the recurrence because $(z+z^{-1})(z^k+z^{-k})=z^{k+1}+z^{-k-1}+z^{k-1}+z^{-k+1}$. With $z=e^{i\theta}$ it reads $T_k(\cos\theta)=\cos k\theta$, so $|T_k|\le1$ on $[-1,1]$.

Take
$$p_*(\lambda)=\frac{T_k(t(\lambda))}{T_k(\sigma)} .$$
It has degree $k$, $p_*(0)=1$, and maximum modulus $1/T_k(\sigma)$ on $[a,b]$. To evaluate $T_k(\sigma)$, try $z=(\sqrt\kappa+1)/(\sqrt\kappa-1)$:
$$z+\frac1z=\frac{(\sqrt\kappa+1)^2+(\sqrt\kappa-1)^2}{\kappa-1}=\frac{2(\kappa+1)}{\kappa-1}=2\sigma .$$
So $z=1/\rho$, and
$$\boxed{\frac{\|e_k\|_A}{\|e_0\|_A}\le\frac{2\rho^k}{1+\rho^{2k}}\le2\rho^k,\qquad\rho=\frac{\sqrt\kappa-1}{\sqrt\kappa+1}}$$

The first form is called the sharp bound below. At $k=0$ it gives 1, whereas the simple form gives 2. At $k=1$ it gives $1/\sigma=(\kappa-1)/(\kappa+1)$. As $\kappa\to1$, $\rho\to0$; at $\kappa=1$ the matrix is a multiple of the identity and one step solves the problem.

**Comparison with steepest descent.** The first CG step is a steepest-descent step with the best step length. Restarting after every step therefore guarantees a factor $(\kappa-1)/(\kappa+1)\approx1-2/\kappa$ per step at large $\kappa$. Keeping the conjugate directions gives the cumulative bound $2\rho^k$ instead, which is multiplied by $\rho\approx1-2/\sqrt\kappa$ at each step; it does not guarantee a reduction by $\rho$ in each single step.

## 5. The bound can be attained

For a given $k\ge1$, let the eigenvalues be the $k+1$ points
$$\lambda_j=\frac{a+b}2-\frac{b-a}2\cos\frac{j\pi}k,\qquad j=0,\dots,k,$$
where $p_*(\lambda_j)=(-1)^j/T_k(\sigma)$. Choose the starting error so that
$$c_j^2=\frac1{\lambda_j^2\prod_{i\ne j}|\lambda_j-\lambda_i|} .$$
Any admissible polynomial is $p_*+\lambda q$ with $\deg q\le k-1$. The cross term in its squared error is twice
$$\sum_j\lambda_jc_j^2\,p_*(\lambda_j)\,\lambda_jq(\lambda_j)=\frac{(-1)^k}{T_k(\sigma)}\sum_j\frac{q(\lambda_j)}{\prod_{i\ne j}(\lambda_j-\lambda_i)} .$$
Here the product without modulus has sign $(-1)^{k-j}$, which absorbs the alternating sign of $p_*$. The last sum is the coefficient of $\lambda^k$ in the Lagrange interpolant of $q$ through $k+1$ points. That interpolant is $q$ itself, of degree below $k$, so the sum is zero.

Adding $\lambda q$ therefore cannot lower the error, and $p_*$ is the CG polynomial at step $k$. Since $|p_*|$ is the same at all nodes, the error ratio equals $1/T_k(\sigma)$. No smaller bound depending on $\kappa$ and $k$ alone can hold for all matrices. For $\kappa=25$ and $k=6$, a CG run on this construction gives 0.17424, equal to $1/T_6(\sigma)$ to the printed digits.

**When more is known about the spectrum.** Suppose $m$ eigenvalues $B_i$ lie above an interval $[a,b']$ that contains all the others, and $k\ge m$. Multiply the Chebyshev polynomial of degree $k-m$ for $[a,b']$ by $\prod_i(1-\lambda/B_i)$. The product vanishes at the outliers, and each factor lies between 0 and 1 on $[a,b']$. The bound becomes $2\rho'^{\,k-m}$, with $\rho'$ built from $b'/a$: in exact arithmetic each high outlier adds at most one step to the bound. In floating-point work this does not hold for large outliers, because rounding keeps restoring their components and CG removes them again and again. Take 150 Chebyshev-spaced eigenvalues in $[1,100]$, three outliers $10^3$, $10^4$, $10^5$, equal weights $\lambda_jc_j^2$ and a target error of $10^{-8}$. The bound gives 99 steps, and double-precision CG needs 139.

## 6. How many steps suffice

The simple bound does not exceed a target $\eta$ if $k\ge\ln(2/\eta)/\ln(1/\rho)$. With $s=1/\sqrt\kappa$,
$$\ln\frac1\rho=\ln\frac{1+s}{1-s}=2\Big(s+\frac{s^3}3+\dots\Big)\ge\frac2{\sqrt\kappa},$$
so it is enough to take
$$k\ge\tfrac12\sqrt\kappa\,\ln\frac2\eta .$$

## 7. The projected Sternheimer equation

Let $H$ be a real symmetric one-electron Hamiltonian with orbitals $H\psi_n=\varepsilon_n\psi_n$, the lowest $N$ of them occupied. Add a perturbation $FV$ of strength $F$. The terms linear in $F$ in the eigenvalue equation give
$$(H-\varepsilon_n)\psi_n^{(1)}=-(V-\varepsilon_n^{(1)})\psi_n .$$
Apply $P_c=1-\sum_{m\le N}|\psi_m\rangle\langle\psi_m|$. It commutes with $H$, and $P_c\psi_n=0$ removes the $\varepsilon_n^{(1)}$ term. For $x_n=P_c\psi_n^{(1)}$,
$$A_nx_n=f_n,\qquad A_n=P_c(H-\varepsilon_n)P_c,\qquad f_n=-P_cV\psi_n .$$

On the range of $P_c$ the eigenvalues of $A_n$ are $E_c-\varepsilon_n$, where $E_c$ runs over the empty levels. They are positive if the lowest empty level $E_L$ lies above $\varepsilon_N$. The bound then applies with
$$\kappa_n=\frac{E_{\max}-\varepsilon_n}{E_L-\varepsilon_n}=1+\frac{E_{\max}-E_L}{E_L-\varepsilon_n},$$
where $E_{\max}$ is the highest level of the discretised $H$. The second form shows that $\kappa_n$ is largest for the highest occupied orbital. If the gap closes at fixed $E_{\max}>E_L$, $\kappa_N$ diverges and the guarantee is lost.

Started from $x_0=0$, all CG vectors stay in the range of $P_c$, since $f_n$ lies there and $A_n$ maps this range into itself. In floating-point work $P_c$ is applied again after each product with $H$, to remove the occupied components that rounding creates in that product.

Removing $\psi_n$ alone is not enough to keep the bound for $n>1$ with nondegenerate levels. The lower occupied orbitals then contribute negative eigenvalues $\varepsilon_m-\varepsilon_n$, $\langle v|A|v\rangle$ is no longer a squared norm, and the argument of Section 2 fails.

## 8. The response energy converges with the squared error

Define $S_n=\langle f_n|A_n^{-1}|f_n\rangle$, the inverse being taken on the range of $P_c$. For $x_0=0$ we have $e_0=-x_*$ and $\|e_0\|_A^2=S_n$. Since $x_k\in K_k$ is orthogonal to $r_k=f_n-A_nx_k$, $\langle x_k|A_n|x_k\rangle=\langle f_n|x_k\rangle$. Therefore
$$\|e_k\|_A^2=\langle x_k|A_n|x_k\rangle-2\langle f_n|x_k\rangle+S_n=S_n-\langle f_n|x_k\rangle .$$
The estimate $\langle f_n|x_k\rangle$ approaches $S_n$ from below, with an error relative to $S_n$ of at most $4\rho^{2k}$. A usable stopping criterion follows from $e_k=-A_n^{-1}r_k$:
$$0\le S_n-\langle f_n|x_k\rangle=\langle r_k|A_n^{-1}|r_k\rangle\le\frac{\|r_k\|^2}{E_L-\varepsilon_n} .$$

For nondegenerate levels the second-order energy of orbital $n$ is $\sum_{m\ne n}|V_{mn}|^2/(\varepsilon_n-\varepsilon_m)$. In the sum over occupied $n$, the terms with $m$ also occupied cancel in pairs, since exchanging $m$ and $n$ reverses the sign. What remains is $-\sum_nS_n$. With two electrons per orbital the quadratic energy is $-2F^2\sum_nS_n$. For a uniform field, $V=x$, it equals $-\frac12\alpha F^2$, so
$$\alpha=4\sum_{n\le N}S_n .$$

## 9. A chain of twenty wells

Take independent electrons in atomic units in the potential $v\cos(2\pi x/d)$, with $v=0.5$ hartree and $d=4$ bohr, between hard walls 80 bohr apart. The potential is fixed, so screening by the electrons is left out. On a grid of spacing $h=0.25$ bohr the second derivative is a three-point difference. There are $80/0.25-1=319$ points, 20 doubly occupied orbitals and 299 empty ones.

**Condition number.** The levels are $\varepsilon_N=0.0339$, $E_L=0.5312$ and $E_{\max}=32.0955$ hartree. The gap is 0.4973 hartree (13.53 eV), and
$$\kappa_N=\frac{32.0955-0.0339}{0.4973}\approx64.5,\qquad\rho\approx\frac{8.03-1}{8.03+1}\approx0.779 .$$
For the lowest orbital the larger denominator gives $\kappa_1\approx51.4$.

For $\eta=10^{-6}$ the simple estimate is $\frac12(8.03)(14.51)\approx58.3$, hence 59 steps; the sharp bound guarantees 58. CG needs 46. Restarted steepest descent would be guaranteed to reach this target only after about $\frac12\kappa_N\ln10^6\approx445$ steps.

**Size and slope of the error.** At $k=20$ the relative $A$-norm error is $6.0\times10^{-4}$, against a bound of $1.34\times10^{-2}$. At $k=40$ the two numbers are $3.7\times10^{-6}$ and $8.9\times10^{-5}$. The mean reduction per step between these points is
$$\left(\frac{3.743\times10^{-6}}{6.003\times10^{-4}}\right)^{1/20}\approx0.776,$$
close to $\rho$. In this range the bound describes the slope well and overestimates the error by a factor of about 22 to 24.

**Energy.** At $k=20$ the energy error relative to $S_N$ is $3.6\times10^{-7}$, the square of $6.0\times10^{-4}$. In absolute terms it is $1.7\times10^{-6}$ a.u., and the residual estimate gives $1.2\times10^{-5}$ a.u., a safe value about seven times too large.

**Projection.** With only the highest occupied orbital removed, the lowest eigenvalue of $H-\varepsilon_N$ is $-0.129$ hartree. CG meets a direction with $\langle p|A|p\rangle<0$ at its second step. It still converges in this case, but without a guarantee and more slowly: the relative error in the Euclidean norm is about 5% after 60 steps and reaches rounding level within 300.

**Polarizability.** The CG response gives $\alpha=105.90$ a.u., or $1.746\times10^{-39}\ \mathrm{C^2\,m^2/J}$. Second differences of the total energy in a finite field agree to about 2 parts in $10^6$. This checks the response on the grid, not the grid's distance from the continuum. As $h\to0$, $\alpha$ rises to 106.57 a.u., about 0.6% higher, and the gap rises to 0.4977 hartree.

**Length and spacing.** The kinetic matrix has eigenvalues below $2/h^2$, so $E_{\max}<2/h^2+v$ for any chain length. At fixed $h$, $\kappa_N$ thus stays bounded as long as the gap does not close. For 10, 20 and 40 wells it is 63.4, 64.5 and 64.7, and CG takes 42, 46 and 45 steps.

Refining the grid is different, because $E_{\max}$ grows as $h^{-2}$ and the step bound as $h^{-1}$. For $h=0.5$, 0.25 and 0.125 bohr, $\kappa_N$ is 16.3, 64.5 and 257, and the step count is 23, 46 and 91. This growth belongs to CG without a preconditioner. With the projected inverse of the kinetic matrix shifted by 1 hartree as preconditioner, the same target takes 9 steps at each of these spacings.

**Rounding.** The proof assumes exact arithmetic, while in floating-point work the orthogonality used in Section 2 holds only approximately. For all 20 occupied orbitals the computed errors were tested against the sharp bound, with an allowance of $10^{-10}$ for rounding, and they satisfy it. The numerical output below lists the errors of the highest occupied orbital at selected steps.

## Computed results

```
Attainment test: kappa = 25, step k = 6
  CG error ratio = 0.17424006, 1/T_k = 0.17424006
Chain: 20 wells, period 4.0 bohr, amplitude 0.5 hartree
Grid: spacing 0.25 bohr, 319 points, 299 empty states
Lowest occupied level  = -0.095512 hartree
Highest occupied level = 0.033884 hartree
Lowest empty level     = 0.531178 hartree
Highest grid level     = 32.095512 hartree
Gap = 0.497294 hartree = 13.5321 eV
kappa, lowest occupied orbital  = 51.3667
kappa, highest occupied orbital = 64.4722
rho, highest occupied orbital   = 0.778503
Highest occupied orbital, relative errors (dimensionless):
  k   CG A-norm    sharp bound  2 rho^k      energy error
   1  9.143e-02    9.695e-01    1.557e+00    8.360e-03
   5  3.055e-02    5.287e-01    5.719e-01    9.334e-04
  10  7.767e-03    1.625e-01    1.635e-01    6.033e-05
  20  6.003e-04    1.337e-02    1.337e-02    3.604e-07
  30  4.729e-05    1.094e-03    1.094e-03    2.237e-09
  40  3.743e-06    8.942e-05    8.942e-05    1.401e-11
  50  2.928e-07    7.312e-06    7.312e-06    below 1e-12
Krylov least squares, k = 8: 0.01175614; CG: 0.01175614
Energy error at k = 20: 1.7213e-06 a.u.
  residual estimate:    1.2165e-05 a.u.
Only the orbital itself removed (highest occupied):
  lowest eigenvalue of H - eps = -0.129396 hartree
  first negative curvature at CG step 2
Polarizability from CG           = 105.89879 a.u. = 1.74604e-39 C^2 m^2/J
Polarizability from finite field = 105.89861 a.u. (field 5e-05 a.u.)
Steps to relative A-norm error 1e-06, highest occupied orbital:
  wells  h/bohr  kappa     rho       CG   sharp  simple
   10    0.250    63.448  0.77692    42    58    58
   20    0.250    64.472  0.77850    46    58    59
   40    0.250    64.736  0.77890    45    59    59
   20    0.500    16.271  0.60268    23    29    30
   20    0.125   257.365  0.88265    91   117   117
```
